# Fluoride depletion of a dilute HF bath by oxide etching

## Question

A fresh 30 litre bath contains 0.5 weight percent HF in water. Fifty wafers of 300 mm diameter are etched in it until 10 nm of silicon dioxide has been removed from each of the two faces of every wafer. Nothing is added to the bath, and nothing leaves it by evaporation or on the wafers.

In angstrom units the wafer radius is $R=1.5\times10^{9}$ Å, the depth removed is $d=100$ Å and the bath volume is $V=3\times10^{28}$ Å$^3$. The number of wafers is $N=50$ and the HF mass fraction is $w=0.005$. Take the following round values:

- The oxide contains $n_{\rm ox}=0.022$ SiO$_2$ units per Å$^3$.
- The bath has mass density $\rho_b=0.60$ u/Å$^3$, and an HF molecule has mass $m=20.006$ u.
- The standard free energy of HF → H$^+$ + F$^-$ is $\Delta G_1=0.19$ eV, and that of HF + F$^-$ → HF$_2^-$ is $\Delta G_2=-0.04$ eV, at 298.15 K.

Assume that the bath is well mixed and that all dissolved silicon is present as SiF$_6^{2-}$. The algebra uses atomic units with $k_B=1$, so that the temperature $T$ is an energy.

## Part (a): stoichiometry

**Find how many fluorides are bound, and how many protons are released, for each silicon atom dissolved. State what "fluoride depletion" can mean in a closed bath.**

**Answer.** Write the reaction with unknown coefficients,

$$\mathrm{SiO_2}+b\,\mathrm{HF}\;\rightarrow\;\mathrm{SiF_6^{2-}}+h\,\mathrm{H^+}+q\,\mathrm{H_2O}.$$

Silicon is balanced as written. The other balances are

- fluorine: $b=6$;
- oxygen: $2=q$;
- hydrogen: $b=h+2q$, hence $h=6-4=2$.

The charge on the right is $-2+h=0$, equal to that on the left, so the four element balances and the charge balance agree:

$$\mathrm{SiO_2}+6\,\mathrm{HF}\rightarrow\mathrm{SiF_6^{2-}}+2\,\mathrm{H^+}+2\,\mathrm{H_2O}.$$

Six fluorides are bound and two protons are released per silicon atom.

No fluorine leaves the closed bath, so its total amount does not change. What is depleted is the fluoride not bound to silicon, that is, the fluoride held in HF, F$^-$ and HF$_2^-$. The fractional depletion $f$ is the amount that has become bound to silicon, divided by the initial amount of fluoride.

## Part (b): the fractional depletion

**Derive $f$ in terms of the given quantities and evaluate it. State how it depends on the etch rate, and estimate the effect of the neglected wafer rims.**

**Answer.** One face has area $\pi R^2$. There are $2N$ faces, and a layer of thickness $d$ is removed from each, so the number of silicon atoms dissolved is

$$N_{\rm Si}=n_{\rm ox}\,(2N\pi R^2 d).$$

The mass of HF used to make the bath is $w\rho_bV$. Division by the mass of one molecule gives the initial number of fluorides,

$$N_{\rm F}=\frac{w\rho_bV}{m}.$$

Part of this HF dissociates or forms HF$_2^-$, but these reactions only redistribute the fluoride and leave $N_{\rm F}$ unchanged. With six fluorides per silicon,

$$f=\frac{6N_{\rm Si}}{N_{\rm F}}=\frac{12\pi N R^2 d\,n_{\rm ox}\,m}{w\rho_bV}.$$

For the numbers, first the oxide:

$$\pi R^2=7.069\times10^{18}\ \text{Å}^2,\qquad 2N\pi R^2d=100\times7.069\times10^{18}\times100=7.069\times10^{22}\ \text{Å}^3,$$

$$N_{\rm Si}=0.022\times7.069\times10^{22}=1.555\times10^{21}.$$

The fluoride bound is $6N_{\rm Si}=9.33\times10^{21}$. The initial HF density is

$$\frac{w\rho_b}{m}=\frac{0.005\times0.60}{20.006}=1.4996\times10^{-4}\ \text{Å}^{-3},$$

and multiplication by $V$ gives $N_{\rm F}=4.499\times10^{24}$. Therefore

$$f=\frac{9.33\times10^{21}}{4.499\times10^{24}}=0.00207\approx0.21\,\%.$$

The fluoride bound amounts to 0.0155 mol. A separate calculation in grams and moles, with independently rounded mass densities for oxide and bath, gives $f=0.002071$. The two values agree within the rounding of the densities.

The etch rate does not appear in $f$. A slower etch takes longer to remove the same depth, but it binds the same amount of fluoride. For the same reason $f$ is proportional to $d$ and to $N$: ten such lots in the same bath, without refill, would bind about 2.1 % of the initial fluoride.

If the rim of a wafer of thickness $t$ also carries oxide, its area relative to the two faces is

$$\frac{2\pi Rt}{2\pi R^2}=\frac{t}{R}.$$

For a wafer thinner than 1 mm this is below 0.7 % of the face contribution, and it does not affect the two-digit result. The change of bath volume is smaller still, since the dissolved oxide occupied only $7.069\times10^{22}/(3\times10^{28})\approx2.4\times10^{-6}$ of the volume of the bath.

The assumption that matters most is the complete formation of SiF$_6^{2-}$. If silicon bound $\nu$ fluorides on average instead of six, the result would be multiplied by $\nu/6$; with $\nu=4$ it would be 0.14 %. The formula must also fail when free fluoride becomes scarce, because six fluorides per silicon are then no longer available. At $f\approx0.002$ the supply of fluoride is ample. Whether SiF$_6^{2-}$ forms completely is, however, set by the F$^-$ and H$^+$ concentrations and not by $f$. It is assumed here, not shown; if all silicon ended as a five-fluoride species, the result would be 0.17 %.

## Part (c): the species in the fresh bath

**Treat the solution as ideal and neglect OH$^-$. Find the concentrations of HF, F$^-$, HF$_2^-$ and H$^+$ before etching.**

**Answer.** Let $y$, $F$, $B$ and $x$ be the concentrations of HF, F$^-$, HF$_2^-$ and H$^+$, each divided by the standard concentration of 1 mol/L, which is $6.022\times10^{-4}$ Å$^{-3}$. In an ideal dilute solution the chemical potential of species $i$ is $\mu_i=g_i+T\ln n_i$, where $n_i$ is its relative concentration. Equilibrium of the dissociation requires $\mu_{\rm H}+\mu_{\rm F}=\mu_{\rm HF}$, so

$$T\ln\frac{xF}{y}=-(g_{\rm H}+g_{\rm F}-g_{\rm HF})=-\Delta G_1 .$$

The second reaction is treated in the same way. The two equilibrium conditions are

$$\frac{xF}{y}=K_1=e^{-\Delta G_1/T},\qquad \frac{B}{yF}=K_2=e^{-\Delta G_2/T}.$$

With $T=0.025693$ eV they give $K_1=6.142\times10^{-4}$ and $K_2=4.744$. Solving for the two anions,

$$F=\frac{K_1y}{x},\qquad B=K_2yF=\frac{K_1K_2y^2}{x}.$$

Two balances complete the set. HF$_2^-$ holds two fluorides, so the fluoride not bound to silicon is

$$c=y+F+2B .$$

Let $s$ be the relative concentration of SiF$_6^{2-}$, which carries two negative charges. Neutrality then requires

$$x=F+B+2s .$$

In the fresh bath $s=0$ and $c=c_0=1.4996\times10^{-4}/(6.022\times10^{-4})=0.2490$. Inserting $F$ and $B$ in the charge balance and multiplying by $x$ gives

$$x^2=K_1y(1+K_2y).$$

With this $x$, the fluoride balance becomes one equation for $y$:

$$c_0=y+\sqrt{K_1y}\;\frac{1+2K_2y}{\sqrt{1+K_2y}} .$$

Its right side rises steadily from zero with $y$, so there is one positive root. Numerically,

$$y=0.22353,\quad F=0.00816,\quad B=0.00866,\quad x=0.01682 .$$

As a check, $y+F+2B=0.2235+0.0082+0.0173=0.2490$. Direct minimization of the ideal-solution free energy, a test that does not use the mass-action equations, reproduces the concentrations to a relative accuracy of $10^{-5}$.

About nine tenths of the fluoride is in undissociated HF. The HF$_2^-$ concentration is small, and it depends on the acidity through the factor $1/x$.

## Part (d): response of HF$_2^-$

**For small $f$, derive the relative change of the HF$_2^-$ concentration to first order. Evaluate it for the bath, and compare it with a hypothetical removal of the same fluoride without release of acid.**

**Answer.** Write $\eta=\delta\ln y$ and $\xi=\delta\ln x$. The expressions for $F$ and $B$ give

$$\delta\ln F=\eta-\xi,\qquad \delta\ln B=2\eta-\xi .$$

Vary the charge balance, using $\delta n=n\,\delta\ln n$ for each concentration:

$$x\xi=F(\eta-\xi)+B(2\eta-\xi)+2\delta s=(F+2B)\eta-(F+B)\xi+2\delta s .$$

The starting point has $s=0$, so $F+B=x$. With $G=F+2B$,

$$2x\xi=G\eta+2\delta s\quad\Rightarrow\quad \xi=\frac{G\eta}{2x}+\frac{\delta s}{x}.$$

Vary the fluoride balance:

$$\delta c=y\eta+F(\eta-\xi)+2B(2\eta-\xi)=(y+F+4B)\eta-G\xi .$$

Substitution of $\xi$ and collection of the terms in $\eta$ give

$$D\eta=\delta c+\frac{G\,\delta s}{x},\qquad D=y+F+4B-\frac{G^2}{2x}.$$

The subtraction in $D$ cannot make it vanish. With $x=F+B$,

$$D=y+\frac{2(F+B)(F+4B)-(F+2B)^2}{2x}=y+\frac{F^2+6FB+4B^2}{2x}>0 .$$

The etch lowers the free fluoride by $\delta c=-c_0f$. One SiF$_6^{2-}$ forms for every six fluorides lost, so $\delta s=c_0f/6$. Hence

$$\eta=-\frac{c_0f}{D}\left(1-\frac{G}{6x}\right),$$

and, from $\delta\ln B=2\eta-\xi$,

$$\frac{\delta\ln B}{f}=-\frac{c_0}{D}\left(1-\frac{G}{6x}\right)\left(2-\frac{G}{2x}\right)-\frac{c_0}{6x}.$$

Since $G/x=1+B/x$ lies between 1 and 2, both brackets are positive, and HF$_2^-$ decreases.

If the same fluoride is removed as HF, with no acid released, then $\delta s=0$ and

$$\left.\frac{\delta\ln B}{f}\right|_{\text{no acid}}=-\frac{c_0}{D}\left(2-\frac{G}{2x}\right).$$

For the bath, $G=0.00816+2\times0.00866=0.0255$, $G/x=1.515$ and $D=0.247$, so $c_0/D=1.008$. Without acid the coefficient is

$$-1.008\times(2-0.757)=-1.25 .$$

With acid it is

$$-1.2526\times(1-0.2524)-\frac{0.24901}{6\times0.016820}=-0.9364-2.4674\approx-3.40 .$$

Multiplied by $f=0.2074\,\%$, these coefficients predict falls of 0.26 % and 0.71 %. The full nonlinear equilibrium gives 0.260 % and 0.704 %. Both coefficients were also tested against finite differences of the nonlinear solution.

In the ideal model HF$_2^-$ therefore falls by about 3.4 times the fractional fluoride loss. The comparison identifies the cause within this model: of the fall of 0.70 %, only 0.26 % remains when the released protons are left out. The protons act in two opposing ways. At fixed $y$ they raise $x$, which lowers $B\propto y^2/x$; this is the term $-2.47$. They also turn some F$^-$ and HF$_2^-$ back into HF. This raises $y$, and with it $x$ a little further; together these two changes reduce the first term from 1.25 to 0.94 in magnitude. The first effect is the larger one. Although little SiF$_6^{2-}$ forms, its acid enters a bath whose initial proton concentration is itself only 0.0168, about one fifteenth of the fluoride concentration.

## Part (e): limits and consequence for the etch rate

**Check the response formula in the limits of very dilute and of strongly HF$_2^-$-forming solutions. Then bound the change of an etch rate of the form $v=\alpha y+\beta B$ with constant $\alpha,\beta\ge0$, not both zero.**

**Answer.** *Very dilute bath,* $c_0\ll K_1$ and $K_2c_0\ll1$, but with $c_0$ still large enough for OH$^-$ to be negligible. Nearly all HF is dissociated, so $F\approx x\approx c_0$, while $y$ and $B$ are negligible in the balances. Then $G=x$ and $D=c_0/2$, and the formula gives

$$\frac{\delta\ln B}{f}=-2\cdot\frac56\cdot\frac32-\frac16=-\frac83 .$$

This can be found directly. The equilibria give $B=K_2yF=K_2xF^2/K_1$. Here $F=c_0(1-f)$, and neutrality gives $x=F+2s=c_0(1-f+f/3)=c_0(1-2f/3)$. To first order, $\delta\ln B=-2f-2f/3=-8f/3$, in agreement. This limit checks the algebra only: in a real bath this dilute, dissolved silicon hydrolyses to Si(OH)$_4$, and the assumption that it is present as SiF$_6^{2-}$ fails.

*HF$_2^-$ as the dominant anion,* $K_2y\gg1$. Now $F\ll B$, so $x\approx B\approx\kappa y$ with $\kappa=\sqrt{K_1K_2}$. It follows that $G=2x$, $D=y+2x$ and $c_0=y+2x=D$, whence

$$\frac{\delta\ln B}{f}=-\frac23-\frac{1+2\kappa}{6\kappa}=-1-\frac{1}{6\kappa}.$$

Without released acid the coefficient is $-1$, as it must be when every concentration that matters is proportional to $c$. The acid adds $-1/(6\kappa)$, which is large when the solution is weakly ionized. This is a limit of the ideal model; a real solution concentrated enough to reach it need not be ideal.

The bath of the question has $K_2y=1.06$ and lies between the regimes in which F$^-$ or HF$_2^-$ dominates the anions.

*Etch rate.* For constant $\alpha$ and $\beta$,

$$\frac{\delta v}{v}=\frac{\alpha y}{\alpha y+\beta B}\,\frac{\delta y}{y}+\frac{\beta B}{\alpha y+\beta B}\,\frac{\delta B}{B}.$$

The two weights are non-negative and add to one, so the relative change of $v$ lies between those of $y$ and $B$. The HF concentration falls from 0.223530 to 0.223181, or by 0.16 %, and HF$_2^-$ falls by 0.70 %. After the lot, the rate is thus lower than in the fresh bath by between 0.16 % and 0.70 %, at fixed temperature and for this rate law. A rate law with other terms, for example one that depends separately on acidity, needs its own evaluation.

These bounds rest on the chosen free energies, on ideal behaviour, on the list of species, and on fully dissociated SiF$_6^{2-}$ as the product. They are sensitive to these choices. Activity coefficients from the Davies equation (about 0.87 for the singly charged ions) change the HF$_2^-$ fall from 0.70 % to 0.61 %, a factor of 2.9 instead of 3.4. Adding an (HF)$_2$ dimer with an illustrative formation constant of 2.7 changes it to 0.89 % and the HF fall to 0.12 %. With SiF$_5^-$ or neutral SiF$_4$ as the product, the HF$_2^-$ fall would be 0.44 % or 0.17 %. The depletion of 0.21 % does not depend on the equilibria among HF, F$^-$, HF$_2^-$ and H$^+$; it follows from the amount of oxide removed, the initial amount of HF and the binding of six fluorides per silicon. The numerical output below lists the concentrations before and after the etch.

## Values computed for the example and the checks

```
wafers: 50
wafer radius: 1.500e+09 angstrom
depth removed per face: 100 angstrom
bath volume: 3.000e+28 angstrom^3
HF mass fraction: 0.005
oxide formula-unit density: 0.022 angstrom^-3
bath mass density: 0.60 u/angstrom^3
HF molecular mass: 20.006 u
fluorides bound per silicon: 6
protons released per silicon: 2
area of one face: 7.0686e+18 angstrom^2
oxide volume removed: 7.0686e+22 angstrom^3
silicon atoms dissolved: 1.5551e+21
initial HF density: 1.4996e-04 angstrom^-3
initial fluoride count: 4.4987e+24
fluoride count bound: 9.3305e+21
fluoride bound, converted: 0.01549 mol
fractional depletion f: 0.002074
depletion in percent: 0.2074 %
f from gram-and-mole route: 0.002071
temperature: 298.15 K
thermal energy: 0.025693 eV
dissociation free energy: 0.19 eV
HF2- formation free energy: -0.04 eV
standard density: 6.0221e-04 angstrom^-3
K1 (dimensionless): 6.1424e-04
K2 (dimensionless): 4.7439
relative initial fluoride c0: 0.24901
HF before, relative to standard: 0.223530
HF after, relative to standard: 0.223181
F- before, relative to standard: 0.008163
F- after, relative to standard: 0.008118
HF2- before, relative to standard: 0.008656
HF2- after, relative to standard: 0.008595
H+ before, relative to standard: 0.016820
H+ after, relative to standard: 0.016886
SiF6(2-) after, relative to standard: 8.6076e-05
d ln(HF2-)/df with acid release: -3.4038
d ln(HF2-)/df without acid release: -1.2526
HF2- fall with acid release: 0.7044 %
HF2- fall without acid release: 0.2598 %
```
